# Matched Weibull and Lognormal Lifetimes Extrapolated to 0.01 Percent Failure: a program that tests the result

```python
# Result under test: a Weibull and a lognormal lifetime law that share their
# 10 % and 50 % times obey ln(t_lognormal/t_weibull) = C*sigma at F = 0.0001,
# with C > 0, so the Weibull law predicts the earlier failure.
# Symbols: F failed fraction, t time in h, sigma standard deviation of ln t,
# beta and eta Weibull shape and scale, z normal quantile,
# y = ln(-ln(1-F)), H and h cumulative hazard and hazard of a standard normal.
import numpy as np
from scipy import constants, integrate, optimize, special, stats

F_LOW = 1.0e-4
median, sigma = 100.0, 0.4
rng = np.random.default_rng(12345)


def reduced_weibull(F):
    return np.log(-np.log1p(-F))


# ---- closed forms ----
z10, z_low = special.ndtri(0.1), special.ndtri(F_LOW)
y10, y50, y_low = [reduced_weibull(F) for F in (0.1, 0.5, F_LOW)]
beta_sigma = (y50 - y10) / (-z10)
C = (y50 - y_low) / beta_sigma + z_low
beta = beta_sigma / sigma
eta = median / np.log(2.0) ** (1.0 / beta)
t10 = median * np.exp(sigma * z10)
t_ln = median * np.exp(sigma * z_low)
t_wb = eta * np.exp(y_low / beta)


# ---- independent road: integrate the densities and solve for times ----
def integrated(density, t):
    return integrate.quad(density, 0.0, t, epsabs=0.0, epsrel=1e-10,
                          limit=200)[0]


def lognormal_cdf(t, s):
    def density(u):
        return (np.exp(-0.5 * (np.log(u / median) / s) ** 2)
                / (u * s * np.sqrt(2.0 * np.pi)))
    return integrated(density, t)


def weibull_cdf(t, shape, scale):
    def density(u):
        return (shape / scale * (u / scale) ** (shape - 1.0)
                * np.exp(-(u / scale) ** shape))
    return integrated(density, t)


def solve_time(cdf, F, s):
    low, high = np.log(median) - 8.0 * s, np.log(median) + s
    return np.exp(optimize.brentq(lambda x: cdf(np.exp(x)) - F, low, high))


ratios = {}
for s in (0.2, 0.4, 0.8):
    times = [solve_time(lambda t: lognormal_cdf(t, s), F, s)
             for F in (0.1, 0.5, F_LOW)]

    def mismatch(p):
        shape, scale = np.exp(p)
        return [weibull_cdf(times[0], shape, scale) - 0.1,
                weibull_cdf(times[1], shape, scale) - 0.5]

    solution = optimize.root(mismatch, [np.log(1.0 / s), np.log(110.0)])
    assert np.max(np.abs(mismatch(solution.x))) < 1e-8
    shape, scale = np.exp(solution.x)
    early = solve_time(lambda t: weibull_cdf(t, shape, scale), F_LOW, s)
    ratios[s] = times[2] / early
    assert early < times[2]
    assert abs(shape * s - beta_sigma) < 1e-5
    assert abs(np.log(ratios[s]) / s - C) < 1e-4
    if s == sigma:
        assert np.allclose([shape, scale, times[0], times[2], early],
                           [beta, eta, t10, t_ln, t_wb], rtol=1e-5)
        law_w = stats.weibull_min(shape, scale=scale)
        law_l = stats.lognorm(s, scale=median)

# ---- order of the two laws at sampled F from 1e-9 to 0.9999 ----
for F in np.concatenate([np.logspace(-9, -1.01, 60),
                         np.linspace(0.11, 0.49, 30),
                         np.linspace(0.51, 0.9999, 60)]):
    weibull_later = law_w.ppf(F) > law_l.ppf(F)
    assert weibull_later == (0.1 < F < 0.5)


# ---- concavity and the steps of its proof ----
def cumulative_hazard(z):
    return np.where(z < 0, -np.log1p(-special.ndtr(np.minimum(z, 0.0))),
                    -special.log_ndtr(-z))


def hazard(z):
    return (np.exp(-0.5 * z**2 - special.log_ndtr(-z))
            / np.sqrt(2.0 * np.pi))


def D(z):
    return hazard(z) / (hazard(z) - z) - cumulative_hazard(z)


z, step = np.linspace(-6.0, 6.0, 121), 0.01
g_minus, g_zero, g_plus = [np.log(cumulative_hazard(z + d))
                           for d in (-step, 0.0, step)]
curvature = (g_plus - 2.0 * g_zero + g_minus) / step**2
h, H = hazard(z), cumulative_hazard(z)
assert np.all(curvature < 0.0)
assert np.allclose(curvature, -h * (h - z) * D(z) / H**2,
                   rtol=1e-3, atol=1e-4)
assert abs(D(-8.0)) < 1e-12
for point in (-3.0, -1.0, 0.0, 1.0, 3.0):
    hp = hazard(point)
    m = hp - point
    slope = (D(point + 1e-4) - D(point - 1e-4)) / 2e-4
    assert np.isclose(slope, hp * (1.0 - hp * m) / m**2,
                      rtol=1e-5, atol=1e-8)
    moments = [integrate.quad(lambda x: x**k * np.exp(-x * x / 2),
                              point, 12.0)[0] for k in range(3)]
    variance = moments[2] / moments[0] - (moments[1] / moments[0]) ** 2
    hazard_slope = (hazard(point + 1e-4) - hazard(point - 1e-4)) / 2e-4
    assert abs(variance - (1.0 - hazard_slope)) < 1e-6
    assert variance > 0.0

# ---- failed fractions at the other law's low time ----
F_w_at_ln = -np.expm1(-np.log(2.0) * np.exp(beta_sigma * z_low))
F_l_at_wb = special.ndtr(z_low - C)
assert np.isclose(F_w_at_ln, weibull_cdf(t_ln, beta, eta), rtol=1e-6)
assert np.isclose(F_l_at_wb, lognormal_cdf(t_wb, sigma), rtol=1e-6)

# ---- conditions of use: test current density, constant prefactor ----
k_eV = constants.k / constants.e
T_test, T_use = 300.0 + 273.15, 105.0 + 273.15
E_a, hours_per_year = 0.9, 365.25 * 24.0


def acceleration(energy, hot=T_test):
    return np.exp(energy / k_eV * (1.0 / T_use - 1.0 / hot))


factor = acceleration(E_a)
energy_error_factor = acceleration(E_a + 0.05) / factor
stage_error_factor = np.exp(E_a / k_eV * (1 / T_test - 1 / (T_test + 2.0)))

# ---- chip of independent lines in series ----
lines = 1000


def chip_fraction(F):
    return -np.expm1(lines * np.log1p(-F))


chip_low = chip_fraction(F_LOW)
first_failure = eta * rng.weibull(beta, size=(4000, lines)).min(axis=1)
assert abs(np.mean(first_failure < t_wb) - chip_low) < 0.02
t_target = 10.0 * hours_per_year / factor
F_w_target, F_l_target = law_w.cdf(t_target), law_l.cdf(t_target)
chip_w, chip_l = chip_fraction(F_w_target), chip_fraction(F_l_target)

# ---- sampling error of extrapolation from two sample percentiles ----
a_ln, a_wb = z_low / z10, (y50 - y_low) / (y50 - y10)


def simulated_errors(n):
    x = np.log(median) + sigma * rng.standard_normal((4000, n))
    q10, q50 = np.quantile(x, [0.1, 0.5], axis=1)
    return [np.std(q50 - a * (q50 - q10)) for a in (a_ln, a_wb)]


def asymptotic_error(a, n):
    d10, d50 = stats.norm.pdf(z10), stats.norm.pdf(0.0)
    cov = np.array([[0.09 / d10**2, 0.05 / (d10 * d50)],
                    [0.05 / (d10 * d50), 0.25 / d50**2]])
    w = np.array([a, 1.0 - a])
    return sigma * np.sqrt(w @ cov @ w / n)


# 4000 trials give about 1 % noise; finite n adds a few per cent at most
assert np.allclose(simulated_errors(1000),
                   [asymptotic_error(a, 1000) for a in (a_ln, a_wb)],
                   rtol=0.08)
error_ln, error_wb = simulated_errors(100)

# ---- common incubation time, same observed 10 % and 50 % times ----
t0 = 20.0
gap = np.log((median - t0) / (t10 - t0))
t_ln_shift = t0 + (median - t0) * np.exp(-a_ln * gap)
t_wb_shift = t0 + (median - t0) * np.exp(-a_wb * gap)
beta_shift = (y50 - y10) / gap
shift_w = stats.weibull_min(beta_shift, loc=t0, scale=(median - t0)
                            / np.log(2.0) ** (1.0 / beta_shift))
shift_l = stats.lognorm(gap / (-z10), loc=t0, scale=median - t0)
assert np.allclose(shift_w.cdf([t10, median, t_wb_shift]),
                   [0.1, 0.5, F_LOW], rtol=1e-7)
assert np.allclose(shift_l.cdf([t10, median, t_ln_shift]),
                   [0.1, 0.5, F_LOW], rtol=1e-7)
assert t0 < t_wb_shift < t_ln_shift
assert t_ln_shift / t_wb_shift < t_ln / t_wb

# ---- weak subpopulation added to the lognormal law ----
weak_share, weak_median = 1.0e-3, 10.0
weak = stats.lognorm(sigma, scale=weak_median)


def mixed_time(F):
    return optimize.brentq(lambda t: (1 - weak_share) * law_l.cdf(t)
                           + weak_share * weak.cdf(t) - F, 0.5, 200.0)


t10_mix, t_low_mix = mixed_time(0.1), mixed_time(F_LOW)
assert abs(t10_mix / t10 - 1.0) < 0.01 and t_low_mix < t_wb

# ---- line-to-line spread of the activation energy ----
spread = 0.01
b_test, b_use = 1.0 / (k_eV * T_test), 1.0 / (k_eV * T_use)
sigma_use = np.sqrt(sigma**2 + spread**2 * (b_use**2 - b_test**2))
prefactor = (np.sqrt(sigma**2 - (spread * b_test) ** 2)
             * rng.standard_normal(200000))
energies = spread * rng.standard_normal(200000)
assert abs(np.std(prefactor + energies * b_use) - sigma_use) < 0.005

# ---- output ----
print(f"median {median:.1f} h, sigma {sigma:.2f}, low fraction {F_LOW:.4f}")
print(f"normal quantiles z: 10 % {z10:.5f}, 0.01 % {z_low:.5f}")
print(f"Weibull y: 10 % {y10:.5f}, 50 % {y50:.5f}, 0.01 % {y_low:.5f}")
print(f"beta*sigma {beta_sigma:.5f}, C {C:.5f}")
print(f"Weibull beta {beta:.4f}, eta {eta:.3f} h")
print(f"common 10 % time {t10:.3f} h")
print(f"0.01 % time, lognormal {t_ln:.3f} h")
print(f"0.01 % time, Weibull {t_wb:.3f} h")
for s, ratio in ratios.items():
    print(f"time ratio lognormal/Weibull at sigma {s:.1f}: {ratio:.3f}")
print(f"largest curvature of g for z in [-6,6]: {curvature.max():.4f}")
print(f"Weibull fraction at lognormal 0.01 % time {F_w_at_ln:.3e}")
print(f"that fraction over 0.0001: {F_w_at_ln / F_LOW:.1f}")
print(f"lognormal fraction at Weibull 0.01 % time {F_l_at_wb:.2e}")
print(f"test {T_test:.2f} K, use {T_use:.2f} K, energy {E_a:.2f} eV")
print(f"acceleration factor {factor:.0f}")
print(f"0.01 % time at use, lognormal {t_ln*factor/hours_per_year:.1f} years")
print(f"0.01 % time at use, Weibull {t_wb*factor/hours_per_year:.1f} years")
print(f"lines per chip {lines}, chip fraction at line 0.01 %: {chip_low:.4f}")
print(f"10 years at use equals {t_target:.3f} h of test")
print(f"line fraction at 10 years, Weibull {F_w_target:.2e}")
print(f"line fraction at 10 years, lognormal {F_l_target:.2e}")
print(f"chip fraction at 10 years, Weibull {chip_w:.4f}")
print(f"chip fraction at 10 years, lognormal {chip_l:.2e}")
print("neglected effects:")
print(f"100 lines: std of ln(0.01 % time), lognormal {error_ln:.3f}")
print(f"100 lines: std of ln(0.01 % time), Weibull {error_wb:.3f}")
print(f"ln ratio to compare with {C * sigma:.3f}")
print(f"incubation {t0:.0f} h: lognormal 0.01 % time {t_ln_shift:.2f} h")
print(f"incubation {t0:.0f} h: Weibull 0.01 % time {t_wb_shift:.2f} h")
print(f"incubation {t0:.0f} h: ratio {t_ln_shift / t_wb_shift:.3f}")
print(f"weak share {weak_share:.4f}, weak median {weak_median:.1f} h")
print(f"weak lines: 10 % time {t10_mix:.3f} h, 0.01 % {t_low_mix:.3f} h")
print(f"stage 2 K hotter: test life shorter by factor {stage_error_factor:.3f}")
print(f"energy +0.05 eV: use life longer by factor {energy_error_factor:.3f}")
print(f"energy spread {spread:.2f} eV: sigma at use {sigma_use:.3f}")
print(f"energy spread, laws matched at use: ratio {np.exp(C * sigma_use):.3f}")
print("all assertions hold")
```

Output:

```
median 100.0 h, sigma 0.40, low fraction 0.0001
normal quantiles z: 10 % -1.28155, 0.01 % -3.71902
Weibull y: 10 % -2.25037, 50 % -0.36651, 0.01 % -9.21029
beta*sigma 1.46998, C 2.29724
Weibull beta 3.6749, eta 110.488 h
common 10 % time 59.892 h
0.01 % time, lognormal 22.591 h
0.01 % time, Weibull 9.013 h
time ratio lognormal/Weibull at sigma 0.2: 1.583
time ratio lognormal/Weibull at sigma 0.4: 2.507
time ratio lognormal/Weibull at sigma 0.8: 6.283
largest curvature of g for z in [-6,6]: -0.0411
Weibull fraction at lognormal 0.01 % time 2.924e-03
that fraction over 0.0001: 29.2
lognormal fraction at Weibull 0.01 % time 8.92e-10
test 573.15 K, use 378.15 K, energy 0.90 eV
acceleration factor 12048
0.01 % time at use, lognormal 31.0 years
0.01 % time at use, Weibull 12.4 years
lines per chip 1000, chip fraction at line 0.01 %: 0.0952
10 years at use equals 7.276 h of test
line fraction at 10 years, Weibull 4.55e-05
line fraction at 10 years, lognormal 2.85e-11
chip fraction at 10 years, Weibull 0.0445
chip fraction at 10 years, lognormal 2.85e-08
neglected effects:
100 lines: std of ln(0.01 % time), lognormal 0.183
100 lines: std of ln(0.01 % time), Weibull 0.302
ln ratio to compare with 0.919
incubation 20 h: lognormal 0.01 % time 30.62 h
incubation 20 h: Weibull 0.01 % time 23.05 h
incubation 20 h: ratio 1.328
weak share 0.0010, weak median 10.0 h
weak lines: 10 % time 59.769 h, 0.01 % 5.989 h
stage 2 K hotter: test life shorter by factor 1.065
energy +0.05 eV: use life longer by factor 1.685
energy spread 0.01 eV: sigma at use 0.462
energy spread, laws matched at use: ratio 2.888
all assertions hold
```
